# Why a wafer-edge step tilts ions and a narrow trench barely does: a program that tests the result

```python
"""Ion tilt under a sheath: narrow trench versus tall wafer-edge step.

Results under test, for a sheath of thickness s, voltage V, uniform ion density:
  ripple h*cos(kx):  edge displacement / h     = ks / sinh(ks)
                     tan(tilt) / surface slope = Shi(ks) / sinh(ks)
  deep trench, width w << s, ion at x from mid-plane:  tan(tilt) = x / s
  small step H: edge follows a tanh, tilt = (H/s) * G(distance/s)
  tall step: tilt of degrees within about s of the step, saturating with H.
Scaled units: length s, potential drop V (u = 1 at the wall, 0 in plasma),
speed of an ion that fell through V.  Then acceleration = grad(u) / 2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.ndimage import distance_transform_edt
from scipy.sparse import diags, eye, kron
from scipy.sparse.linalg import spsolve
from scipy.special import shichi, sici

# ---------------- inputs of the worked example (rough, round) ----------------
voltage = 400.0            # V
thickness = 2.0e-3         # m
electron_temp = 3.0        # eV
ion_temp = 0.05            # eV
trench_width = 1.0e-6      # m
trench_depth = 5.0e-6      # m
pressure_mtorr = 5.0
gas_temp = 300.0           # K
cross_section = 5.0e-19    # m^2, rough charge-exchange value
rf_frequency = 13.56e6     # Hz
ion_mass = 39.95 * const.atomic_mass
start_drop = electron_temp / (2 * voltage)   # ions start with Bohm energy
temp_ratio = electron_temp / voltage


# ---------------- small ripple: boundary conditions and ion orbits -----------
def ripple_drop(x, z, amp, k):
    return (1 - z)**2 + 2 * amp * np.cos(k * x) * np.sinh(k * (1 - z)) / np.sinh(k)


def ripple_gradient(x, z, amp, k):
    gx = -2 * amp * k * np.sin(k * x) * np.sinh(k * (1 - z)) / np.sinh(k)
    gz = -2 * (1 - z) - 2 * amp * k * np.cos(k * x) * np.cosh(k * (1 - z)) / np.sinh(k)
    return gx, gz


def edge_response(q):
    return q / np.sinh(q)


def tilt_response(q):
    return shichi(q)[0] / np.sinh(q)


def boundary_errors(amp, k):
    x = 0.7 / k
    height = amp * np.cos(k * x)
    wall = abs(ripple_drop(x, height, amp, k) - 1)
    edge = np.hypot(*ripple_gradient(x, 1 + height * edge_response(k), amp, k))
    return np.array([wall, edge])


for k in (1.0, 2.0, 4.0):
    ratio = boundary_errors(0.002, k) / boundary_errors(0.001, k)
    assert np.all(np.abs(ratio - 4) < 0.3), ratio     # errors are second order
    d, x, z = 1e-3, 0.3, 0.4
    lap = (ripple_drop(x + d, z, 0.1, k) + ripple_drop(x - d, z, 0.1, k)
           + ripple_drop(x, z + d, 0.1, k) + ripple_drop(x, z - d, 0.1, k)
           - 4 * ripple_drop(x, z, 0.1, k)) / d**2
    assert abs(lap - 2) < 1e-4                        # uniform charge density


def ripple_orbit_tilt(k):
    """Follow an ion to the wall; return tan(tilt) / local surface slope."""
    amp = 1e-4 / k

    def motion(t, y):
        gx, gz = ripple_gradient(y[0], y[1], amp, k)
        return [y[2], y[3], gx / 2, gz / 2]

    def wall(t, y):
        return y[1] - amp * np.cos(k * y[0])
    wall.terminal = True
    run = solve_ivp(motion, (0, 20), [-np.pi / (2 * k), 1 - 1e-3, 0, -1e-3],
                    events=wall, rtol=1e-9, atol=1e-13)
    vx, vz = run.y_events[0][0][2:]
    return vx / abs(vz) / (amp * k)


ripple_results = {}
for k in (0.2, 2.0, 20.0):
    ripple_results[k] = ripple_orbit_tilt(k)
    assert abs(ripple_results[k] / tilt_response(k) - 1) < 5e-3


# ---------------- small-step formulas against Fourier integrals --------------
def step_tilt(distance):
    n = np.arange(1, 200)
    return np.sum((-1.0)**(n + 1) * sici(n * np.pi)[0] * np.exp(-n * np.pi * distance))


for distance in (0.5, 0.8):
    integral = quad(tilt_response, 1e-9, 300, weight='cos', wvar=distance, limit=400)[0]
    assert abs(integral / np.pi - step_tilt(distance)) < 5e-3   # cut-off at q = 300
    integral = quad(edge_response, 1e-9, 60, weight='cos', wvar=distance, limit=400)[0]
    d = 1e-4
    slope = (np.tanh(np.pi * (distance + d) / 2)
             - np.tanh(np.pi * (distance - d) / 2)) / (4 * d)
    assert abs(integral / np.pi - slope) < 1e-5


# ---------------- grid tools -------------------------------------------------
def laplacian(nx, nz):
    """Five-point operator times spacing^2; mirror sides, zero beyond z ends."""
    across = diags([1.0, -2.0, 1.0], [-1, 0, 1], shape=(nx, nx)).tolil()
    across[0, 1] = 2.0
    across[nx - 1, nx - 2] = 2.0
    upward = diags([1.0, -2.0, 1.0], [-1, 0, 1], shape=(nz, nz))
    return (kron(across, eye(nz)) + kron(eye(nx), upward)).tocsr()


def solve_on(matrix, nodes, rhs):
    part = matrix[nodes][:, nodes].tocsc()
    return spsolve(part, rhs[nodes], permc_spec='MMD_AT_PLUS_A')


def gradient(u, origin, h, x, z):
    fx, fz = (x - origin[0]) / h, (z - origin[1]) / h
    i = np.clip(np.floor(fx).astype(int), 0, u.shape[0] - 2)
    j = np.clip(np.floor(fz).astype(int), 0, u.shape[1] - 2)
    a, b = fx - i, fz - j
    u00, u10, u01, u11 = u[i, j], u[i + 1, j], u[i, j + 1], u[i + 1, j + 1]
    return (((u10 - u00) * (1 - b) + (u11 - u01) * b) / h,
            ((u01 - u00) * (1 - a) + (u11 - u10) * a) / h)


def fly(u, origin, h, x, z, vx, vz, dt, hit, max_steps=3000):
    x, z, vx, vz = (np.array(q, dtype=float) for q in (x, z, vx, vz))
    flying = np.ones(x.size, dtype=bool)
    for _ in range(max_steps):
        step = dt * flying
        x += vx * step / 2
        z += vz * step / 2
        gx, gz = gradient(u, origin, h, x, z)
        vx += gx / 2 * step
        vz += gz / 2 * step
        x += vx * step / 2
        z += vz * step / 2
        flying &= ~hit(x, z)
        if not flying.any():
            break
    return x, z, vx, vz, ~flying


# ---------------- trench: Laplace solution and ion flight --------------------
def trench_tilt(depth, x_start, width_ratio, cells=20):
    """Lengths in trench widths. Returns tan(tilt)*s/w and mouth potential/(E0 w)."""
    h, top = 1 / cells, 6
    ix, iz = np.arange(5 * cells + 1), np.arange(-round(depth * cells), top * cells + 1)
    gx, gz = np.meshgrid(ix, iz, indexing='ij')
    metal = ((gx >= cells // 2) & (gz <= 0)) | (gz == iz[0])
    rhs = np.where(gz == iz[-1], -(top + h), 0.0).ravel()
    nodes = np.flatnonzero(~metal.ravel())
    p = np.zeros(metal.size)
    p[nodes] = solve_on(laplacian(ix.size, iz.size), nodes, rhs)
    p = p.reshape(metal.shape)
    u = 1 - 2 * width_ratio * p
    z0 = np.full(x_start.size, top - 0.01)
    speed = np.sqrt(1 - 2 * width_ratio * z0)
    _, _, vx, vz, done = fly(u, (0.0, -depth), h, x_start, z0, 0 * z0, -speed,
                             0.01, lambda x, z: z <= -depth)
    assert done.all()
    return vx / -vz / width_ratio, p[0, -iz[0]]


width_ratio = trench_width / thickness
x_trench = np.array([0.125, 0.225, 0.325, 0.425])
deep, mouth = trench_tilt(3.0, x_trench, width_ratio)
shallow, _ = trench_tilt(0.5, x_trench, width_ratio)
assert np.all(np.abs(deep / x_trench - 1) < 0.03), deep
assert np.all(shallow < deep)


# ---------------- step: free sheath edge and ion flight ----------------------
def child_source_scale():
    """Source strength giving planar thickness 1 when density falls with speed."""
    def slowness(r):      # u = r^2 removes the end-point singularity
        return 2 * r / np.sqrt(2 * temp_ratio * (np.sqrt(1 + 2 * r * r / temp_ratio) - 1))
    return quad(slowness, 1e-6, 1)[0]**2


def sheath(step, cells, child=False, half_width=2.5):
    """High ground z = 0 for x < 0, low ground z = -step for x > 0."""
    h, low = 1 / cells, -round(step * cells)
    side = round(half_width * cells)
    ix, iz = np.arange(-side, side + 1), np.arange(low, round(1.3 * cells) + 1)
    gx, gz = np.meshgrid(ix, iz, indexing='ij')
    solid = ((gx <= 0) & (gz <= 0)) | (gz <= low)
    gap = distance_transform_edt(~solid).ravel() * h
    solid = solid.ravel()
    plasma = gap > 1 + 1e-9
    u = np.maximum(1 - gap, 0)**(4 / 3 if child else 2)
    matrix = laplacian(ix.size, iz.size)
    wall_part = matrix @ solid.astype(float)
    scale = child_source_scale() if child else 2.0
    for _ in range(200):
        source = scale / np.sqrt(1 + 2 * u / temp_ratio) if child else np.full(u.size, 2.0)
        nodes = np.flatnonzero(~solid & ~plasma)
        new = solid.astype(float)
        new[nodes] = solve_on(matrix, nodes, h * h * source - wall_part)
        surplus = h * h * source - matrix @ new
        new_plasma = ~solid & np.where(plasma, surplus >= 0, new < 0)
        settled = np.array_equal(new_plasma, plasma)
        change = np.max(np.abs(new - u))
        u, plasma = np.maximum(new, 0), new_plasma
        if settled and (not child or change < 1e-4):
            return u.reshape(gx.shape), (ix[0] * h, low * h), h
    raise AssertionError("sheath edge did not settle")


def start_contour(u, origin, h):
    """Uppermost height where the drop equals the Bohm energy, between columns."""
    mid = (u[1:] + u[:-1]) / 2
    j = mid.shape[1] - 1 - np.argmax(mid[:, ::-1] > start_drop, axis=1)
    col = np.arange(mid.shape[0])
    r0, r1, r = np.sqrt(mid[col, j]), np.sqrt(mid[col, j + 1]), np.sqrt(start_drop)
    return origin[0] + (col + 0.5) * h, origin[1] + (j + (r0 - r) / (r0 - r1)) * h


def landing_tilts(u, origin, h):
    x, z = start_contour(u, origin, h)
    gx, gz = gradient(u, origin, h, x, z)
    size = np.hypot(gx, gz)
    speed = np.sqrt(start_drop)
    low = origin[1]
    x, z, vx, vz, done = fly(u, origin, h, x, z, speed * gx / size, speed * gz / size,
                             0.004, lambda x, z: ((x <= 0) & (z <= 0)) | (z <= low))
    high_hit = done & (x <= 0) & (z > -0.01)
    low_hit = done & (x > 0) & (z <= low)

    def table(mask):
        order = np.argsort(x[mask])
        return x[mask][order], (-vx[mask] / -vz[mask])[order]
    return table(high_hit), table(low_hit)


# small step: both sides averaged, which cancels the leading corner correction
small = 4 / 60
field = sheath(small, 60)
contour_x, contour_z = start_contour(*field)
high, low_side = landing_tilts(*field)
small_tilt = {}
for distance in (0.25, 0.5, 1.0):
    fall = np.interp(-distance, contour_x, contour_z) - np.interp(distance, contour_x, contour_z)
    assert abs(fall / small - np.tanh(np.pi * distance / 2)) < 0.1
for distance in (0.5, 0.8):
    mean = (np.interp(-distance, *high) + np.interp(distance, *low_side)) / 2
    small_tilt[distance] = mean / small
    assert abs(small_tilt[distance] - step_tilt(distance)) < 0.05

# tall steps
distances = np.array([0.25, 0.5, 1.0, 1.5])
tall = {}
for step in (0.5, 1.0, 2.0, 5.0):
    field = sheath(step, 32)
    tall[step] = np.interp(-distances, *landing_tilts(*field)[0])
contour_x, contour_z = start_contour(*field)
edge_fall = contour_z[0] - np.interp([-0.5, 0.0], contour_x, contour_z)
coarse = np.interp(-0.5, *landing_tilts(*sheath(2.0, 24))[0])
assert abs(coarse / tall[2.0][1] - 1) < 0.10                 # grid dependence
assert tall[0.5][1] < tall[1.0][1]
assert abs(tall[5.0][1] / tall[2.0][1] - 1) < 0.10           # saturation
assert abs(tall[5.0][3] / tall[5.0][2] / np.exp(-np.pi / 2) - 1) < 0.3
assert tall[5.0][1] > 100 * width_ratio / 2                  # step beats trench

# density that falls as ions speed up, same planar thickness
# (coarser grid; finer grids lower the tilt 1 mm inside to about 8.0 deg)
child_field = sheath(2.0, 24, child=True)
u, origin, h = child_field
scale = child_source_scale()
surface = round(-origin[1] / h)
child_wall = (1 - u[0, surface + 1]) / h + h / 2 * scale / np.sqrt(1 + 2 / temp_ratio)
child_exact = np.sqrt(2 * scale * temp_ratio * (np.sqrt(1 + 2 / temp_ratio) - 1))
assert abs(child_wall / child_exact - 1) < 0.08
child_tilt = np.interp(-0.5, *landing_tilts(*child_field)[0])

# ---------------- numbers for the example ------------------------------------
deg = np.degrees
wall_field = 2 * voltage / thickness
density = 2 * const.epsilon_0 * voltage / (const.e * thickness**2)
ion_speed = np.sqrt(2 * const.e * voltage / ion_mass)
max_trench = trench_width / (2 * thickness)
q_trench = 2 * np.pi * thickness / trench_width
thermal = np.sqrt(ion_temp / (2 * voltage))
wall_gap = 0.1e-6
image = const.e / (16 * np.pi * const.epsilon_0 * wall_gap**2) * trench_depth / (2 * voltage)
at_gap = (trench_width / 2 - wall_gap) / thickness
gas = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_temp)
free_path = 1 / (gas * cross_section)
transit = quad(lambda y: 1 / np.sqrt(y * y + start_drop), 0, 1)[0] * thickness / ion_speed

print(f"sheath voltage: {voltage:.0f} V; thickness: {thickness*1e3:.1f} mm")
print(f"electron temperature: {electron_temp:.1f} eV; start energy: {electron_temp/2:.2f} eV")
print(f"uniform ion density: {density:.3e} m^-3")
print(f"wall field 2V/s: {wall_field*1e-6:.3f} V/um")
print(f"argon ion speed at wall: {ion_speed:.3e} m/s")
for k, value in ripple_results.items():
    print(f"ripple ks={k:g}: edge/height {edge_response(k):.3e}, "
          f"tilt/slope orbit {value:.4f}, formula {tilt_response(k):.4f}")
print(f"trench width {trench_width*1e6:.1f} um, depth {trench_depth*1e6:.1f} um")
print(f"ripple of wavelength w: ks = {q_trench:.0f}, "
      f"log10(edge/height) = {(np.log(2*q_trench)-q_trench)/np.log(10):.0f}")
print(f"potential at trench mouth centre, coarse grid: {mouth*wall_field*trench_width:.3f} V")
for x, a, b in zip(x_trench, deep, shallow):
    print(f"trench x/w={x:.3f}: tilt*s/w deep {a:.4f}, depth w/2 {b:.4f}")
print(f"largest trench tilt w/(2s): {max_trench:.2e} rad = {deg(max_trench):.4f} deg")
print(f"sideways drift over trench depth, at most: {max_trench*trench_depth*1e9:.2f} nm")
for distance, value in small_tilt.items():
    print(f"small step H/s={small:.4f}, x/s={distance}: tilt*s/H traced {value:.3f}, "
          f"formula {step_tilt(distance):.3f}")
print("tilt (deg) on high ground at distance from edge (mm): "
      + ", ".join(f"{d*thickness*1e3:.1f}" for d in distances))
for step, values in tall.items():
    print(f"step {step*thickness*1e3:.0f} mm: "
          + ", ".join(f"{deg(np.arctan(v)):.2f}" for v in values))
print(f"fall of ion start contour, 10 mm step: {edge_fall[0]*thickness*1e3:.2f} mm at 1 mm "
      f"inside, {edge_fall[1]*thickness*1e3:.2f} mm above edge")
print(f"4 mm step, 1 mm inside, coarser grid: {deg(np.arctan(coarse)):.2f} deg")
print(f"10 mm step, 1 mm inside: tilt / largest trench tilt = {tall[5.0][1]/max_trench:.0f}")
print(f"drift over trench depth there: {tall[5.0][1]*trench_depth*1e6:.2f} um")
print(f"Child-like density, 4 mm step, 1 mm inside, coarser grid: {deg(np.arctan(child_tilt)):.2f} deg")
print(f"Child-like wall field / (V/s): {child_exact:.3f} (uniform density: 2)")
print(f"thermal spread, ion temperature {ion_temp} eV: {deg(thermal):.3f} deg rms in one transverse direction")
print(f"image pull {wall_gap*1e9:.0f} nm from wall over full depth: {deg(image):.4f} deg")
print(f"trench-field tilt at the same place: {deg(at_gap):.4f} deg")
print(f"gas {pressure_mtorr:.0f} mTorr, {gas_temp:.0f} K, cross-section {cross_section:.0e} m^2")
print(f"mean free path: {free_path*1e3:.1f} mm; "
      f"collision chance in sheath: {1-np.exp(-thickness/free_path):.2f}")
print(f"ion transit time, uniform density: {transit*1e9:.0f} ns; RF period at "
      f"{rf_frequency*1e-6:.2f} MHz: {1e9/rf_frequency:.0f} ns")
print("every check passed")
```

Running it gives:

```
sheath voltage: 400 V; thickness: 2.0 mm
electron temperature: 3.0 eV; start energy: 1.50 eV
uniform ion density: 1.105e+16 m^-3
wall field 2V/s: 0.400 V/um
argon ion speed at wall: 4.396e+04 m/s
ripple ks=0.2: edge/height 9.934e-01, tilt/slope orbit 0.9946, formula 0.9956
ripple ks=2: edge/height 5.514e-01, tilt/slope orbit 0.6892, formula 0.6897
ripple ks=20: edge/height 8.245e-08, tilt/slope orbit 0.0528, formula 0.0528
trench width 1.0 um, depth 5.0 um
ripple of wavelength w: ks = 12566, log10(edge/height) = -5453
potential at trench mouth centre, coarse grid: 0.083 V
trench x/w=0.125: tilt*s/w deep 0.1246, depth w/2 0.0885
trench x/w=0.225: tilt*s/w deep 0.2242, depth w/2 0.1626
trench x/w=0.325: tilt*s/w deep 0.3239, depth w/2 0.2424
trench x/w=0.425: tilt*s/w deep 0.4235, depth w/2 0.3301
largest trench tilt w/(2s): 2.50e-04 rad = 0.0143 deg
sideways drift over trench depth, at most: 1.25 nm
small step H/s=0.0667, x/s=0.5: tilt*s/H traced 0.340, formula 0.336
small step H/s=0.0667, x/s=0.8: tilt*s/H traced 0.145, formula 0.142
tilt (deg) on high ground at distance from edge (mm): 0.5, 1.0, 2.0, 3.0
step 1 mm: 9.59, 3.97, 0.82, 0.16
step 2 mm: 12.31, 4.95, 0.98, 0.20
step 4 mm: 13.53, 5.28, 1.03, 0.21
step 10 mm: 13.64, 5.29, 1.03, 0.21
fall of ion start contour, 10 mm step: 0.08 mm at 1 mm inside, 0.28 mm above edge
4 mm step, 1 mm inside, coarser grid: 5.42 deg
10 mm step, 1 mm inside: tilt / largest trench tilt = 371
drift over trench depth there: 0.46 um
Child-like density, 4 mm step, 1 mm inside, coarser grid: 8.48 deg
Child-like wall field / (V/s): 1.410 (uniform density: 2)
thermal spread, ion temperature 0.05 eV: 0.453 deg rms in one transverse direction
image pull 100 nm from wall over full depth: 0.0129 deg
trench-field tilt at the same place: 0.0115 deg
gas 5 mTorr, 300 K, cross-section 5e-19 m^2
mean free path: 12.4 mm; collision chance in sheath: 0.15
ion transit time, uniform density: 159 ns; RF period at 13.56 MHz: 74 ns
every check passed
```
